\section*{Induced Dipole per SiO2 Unit in Silica: Linear Estimate and First Correction}

\section{The form of the answer}

A silica film carries a field $E$. We want the mean dipole $p$ induced per SiO$_2$ formula unit. The quantities at hand are $E$, the number $N$ of formula units per volume, the vacuum permittivity $\varepsilon_0$, the relative permittivity $k$, and some field $E_*$ at which the response of the material becomes strongly nonlinear. The product $\varepsilon_0E$ is a charge per area and $1/N$ is a volume, so $\varepsilon_0E/N$ is a charge times a length. Hence
\begin{equation}
p=\frac{\varepsilon_0E}{N}\,f\!\left(k,\frac{E}{E_*}\right),
\end{equation}
with $f$ a pure number.

Symmetry restricts $f$. Silica is a glass without a preferred direction, so the mean dipole lies along the field, and reversing the field reverses the dipole. Thus $p$ is odd in $E$ and $f$ is even. If the response is smooth at small field,
\begin{equation}
p=\frac{\varepsilon_0E}{N}\left[f_0(k)+f_2\,\frac{E^2}{E_*^2}+\dots\right].
\label{eq:series}
\end{equation}
There is no correction of relative order $E$. The leading term needs $f_0$ alone; the first correction is of relative order $E^2$.

\section{Leading term}

Here $E$ is the macroscopic field, the average over a region containing many atoms. In a uniform film without trapped charge, between electrodes of the same material, it is the voltage divided by the thickness. The polarization $P$ is the dipole moment per volume. Silica is a connected network, not a collection of separate molecules, so the dipole per unit is defined as $p=P/N$.

The static permittivity is defined by $D=\varepsilon_0kE$, and the displacement by $D=\varepsilon_0E+P$. Subtracting $\varepsilon_0E$ from both expressions gives
\begin{equation}
P=\varepsilon_0(k-1)E,\qquad p=\frac{\varepsilon_0(k-1)E}{N}.
\label{eq:p}
\end{equation}
So $f_0=k-1$, which vanishes for vacuum as it must.

Take $k=3.9$, density $\rho=2.20$ g/cm$^3$, molar mass $M=60.083$ g/mol and $E=10$ MV/cm $=10^9$ V/m. With Avogadro's number $N_A$,
\begin{equation}
N=\frac{\rho N_A}{M}=\frac{2.20\times6.022\times10^{23}}{60.083}\ \mathrm{cm^{-3}}
=2.205\times10^{22}\ \mathrm{cm^{-3}},
\end{equation}
or 0.04535 nm$^3$ per unit. The polarization is
\begin{equation}
P=8.854\times10^{-12}\times2.9\times10^{9}\ \mathrm{C/m^2}=2.568\ \mathrm{\mu C/cm^2}.
\end{equation}
Dividing by $N=2.205\times10^{28}$ m$^{-3}$,
\begin{equation}
p=1.164\times10^{-30}\ \mathrm{C\,m}=0.349\ \text{debye}.
\end{equation}
This equals the moment made by moving one elementary charge through 0.0073 nm.

Part of this dipole comes from electrons and part from displaced nuclei. At optical frequencies the nuclei cannot follow, and $k$ is replaced by the squared refractive index, roughly $1.46^2=2.13$. At the same macroscopic field the electronic part is therefore $0.349\times1.13/2.9=0.136$ debye. The nuclear part is the remaining 0.213 debye.

\section{First correction in the field}

Three mechanisms that contribute at relative order $E^2$ are estimated here. Their sizes below rest on rough parameters and simple models.

\subsection{Electrons}

Write the cubic electronic polarization as $\varepsilon_0\chi_3E^3$, with $\chi_3\approx2\times10^{-22}$ m$^2$/V$^2$ as a rough value for silica. Relative to the linear polarization it is
\begin{equation}
\frac{\chi_3E^2}{k-1}=\frac{2\times10^{-22}\times10^{18}}{2.9}\approx0.007\,\%.
\end{equation}

This $\chi_3$ is an optical value, for nuclei that do not move. In a static field the displaced nuclei strengthen the local field. In the point-dipole model of Section~\ref{sec:dilute} the cubic term then grows by $[(3.9+2)/(2.13+2)]^4\approx4$, to about $0.03\,\%$.

\subsection{Nuclei}

Model a silicon atom as held between two opposed bonds, each with a Morse energy of depth $D_e$ and range parameter $a$. A displacement $u$ stretches one bond and compresses the other. With $y=au$,
\begin{equation}
V=D_e\left[(1-e^{-y})^2+(1-e^{y})^2\right].
\end{equation}
Differentiate, collect exponentials, and expand each hyperbolic sine to third order:
\begin{align}
\frac{1}{D_e}\frac{dV}{dy}
&=2e^{-y}-2e^{-2y}-2e^{y}+2e^{2y}\nonumber\\
&=4\left[\sinh2y-\sinh y\right]\nonumber\\
&=4\left[\left(2y+\tfrac{8}{6}y^3\right)-\left(y+\tfrac16y^3\right)+\dots\right]\nonumber\\
&=4y\left(1+\tfrac76y^2+\dots\right).
\end{align}
The pair stiffens. If $y_1$ is the linear displacement under a given force, balance requires $y(1+\frac76y^2)=y_1$, so to this order $y=y_1(1-\frac76y_1^2)$.

To find $y_1$, assign the whole nuclear dipole to silicon with its formal charge $4e$. The displacement is $u=0.0011$ nm. With $a\approx20$ nm$^{-1}$, $y_1\approx0.022$ and
\begin{equation}
\tfrac76y_1^2\approx0.057\,\%.
\end{equation}
This is relative to the nuclear part. Relative to the whole dipole it is $0.057\,\%\times0.213/0.349\approx0.035\,\%$, with a negative sign. A smaller effective charge $Z$ would mean a larger displacement and raise the result as $1/Z^2$. Bond bending and the feedback of the altered dipole on its neighbours are left out, so this is an order of magnitude.

\subsection{Compression by the electrodes}

The charged electrodes attract each other and squeeze the film. For free charge $\sigma_f$ per area and thickness $d$, the field energy per area is $W=\sigma_f^2d/(2\varepsilon_0k)$. At fixed charge and fixed $k$ its slope is the pressure
\begin{equation}
\frac{dW}{dd}=\frac{\sigma_f^2}{2\varepsilon_0k}=\frac{\varepsilon_0kE^2}{2}=17.3\ \mathrm{MPa},
\end{equation}
where $\sigma_f=\varepsilon_0kE$ was used. If the film cannot expand sideways and its modulus for such compression is roughly 80 GPa, the density rises by 0.022\,\%. Section~\ref{sec:dilute} shows that, if the same change of density came from uniform compression at fixed polarizability and field, $p$ would rise by $0.967\times0.022\,\%\approx0.021\,\%$. Compression along one axis also disturbs the cubic surroundings assumed there, which changes the local field at the same order. That effect is left out at first and sized at the end of this subsection.

Holding $k$ fixed in the slope is itself an approximation, since compression changes $k$. In the model of Section~\ref{sec:dilute}, $N\,dk/dN=(k-1)(k+2)/3$. As $N\propto1/d$, differentiating $d/k$ instead of $d$ multiplies the pressure by
\begin{equation}
1+\frac{(k-1)(k+2)}{3k}=1+\frac{2.9\times5.9}{11.7}\approx2.5,
\end{equation}
and the change of $p$ becomes about $0.05\,\%$.

The disturbed surroundings change this again. If they are isotropic at first and deform with the film, the sphere used to find the local field becomes a flattened spheroid, the local field along the axis grows, and the change of $p$ is about $0.11\,\%$. For a simple cubic lattice with field and compression along a cube axis it is about $0.4\,\%$, but along a body diagonal only about $0.01\,\%$; body- and face-centred cubic lattices give $0.06$ to $0.16\,\%$ for the same two directions. The result thus depends on the arrangement of the units. It also assumes a fixed polarizability, which real silica does not keep under compression (Section~\ref{sec:dilute}). For the real material even the sign of this term is therefore uncertain, and the values above serve only as an order of magnitude.

\subsection{What the correction amounts to}

The three terms, about $+0.007$ to $+0.03\,\%$, $-0.035\,\%$ and $+0.01$ to $+0.4\,\%$ of $p$, have different signs, and all are known only in order of magnitude. Their sum has no reliable sign. In these models each is below 0.5\,\%, so the linear term suffices at 10 MV/cm for an estimate good to a few per cent. All three grow as $E^2$: a term of 0.4\,\% would reach 1\,\% at $10\sqrt{2.5}\approx16$ MV/cm, above the rough breakdown field of 10 MV/cm.

\section{A second expansion: low density}
\label{sec:dilute}

Equation~(\ref{eq:p}) needs no knowledge of the field at an individual unit, because the measured $k$ already contains the interactions. To see their size, treat each unit as a point dipole of polarizability $\alpha$ on a site with cubic surroundings. This is a model of silica, and $\alpha$ is an effective quantity.

\subsection{The local field}

The field acting on one dipole excludes its own field. Draw a sphere of radius $R$ around it, large compared with the spacing. Treat the matter outside as continuous and the dipoles inside one by one.

First remove the continuous matter inside the sphere. Uniform polarization $P$ gives that sphere a surface charge density $P\cos\theta$. An area element $R^2\,d\Omega$ at angle $\theta$ makes a field at the centre pointing away from the element if its charge is positive, so its component along $P$ carries a factor $-\cos\theta$. The sphere contributes
\begin{equation}
-\frac{P}{4\pi\varepsilon_0}\int_0^\pi\cos^2\theta\;2\pi\sin\theta\,d\theta
=-\frac{P}{4\pi\varepsilon_0}\,\frac{4\pi}{3}=-\frac{P}{3\varepsilon_0}.
\end{equation}
Removing it adds $+P/(3\varepsilon_0)$ to $E$.

Then restore the separate dipoles inside. Equal dipoles along $z$ give a field at the centre proportional to $\sum(3z^2-r^2)/r^5$. Cubic symmetry makes the sums of $x^2/r^5$, $y^2/r^5$ and $z^2/r^5$ equal, so the total is zero. Therefore
\begin{equation}
E_{\rm loc}=E+\frac{P}{3\varepsilon_0}=E\left(1+\frac{k-1}{3}\right)=\frac{k+2}{3}\,E.
\label{eq:loc}
\end{equation}
For $k=3.9$ the factor is 1.967 and the local field is 19.7 MV/cm.

\subsection{Leading term and first correction}

Set $p=\alpha E_{\rm loc}$ and $P=Np$, and define $x=N\alpha/(3\varepsilon_0)$. Then
\begin{equation}
p=\alpha E+xp,\qquad p=\frac{\alpha E}{1-x}=\alpha E\,(1+x+x^2+\dots).
\label{eq:dilute}
\end{equation}
The leading term describes isolated units. The first correction, $x\alpha E$, is the response to the extra local field $P/(3\varepsilon_0)$, with every dipole taken at its isolated value. To obtain $x$ from $k$, use
\begin{equation}
k-1=\frac{Np}{\varepsilon_0E}=\frac{3x}{1-x}
\;\Rightarrow\; k-1=x(k+2)
\;\Rightarrow\; x=\frac{k-1}{k+2}.
\end{equation}
For silica $x=2.9/5.9=0.492$, and $\alpha/(4\pi\varepsilon_0)=0.00532$ nm$^3$. The leading term is $\alpha E=0.178$ debye. The first correction adds $0.492\times0.178=0.087$ debye, giving 0.265 debye. Since $(1-x)(1+x)=1-x^2$, the two terms together fall short of the full result by the fraction $x^2=0.24$. Low density is thus a poor expansion parameter here, while the closed form in Eq.~(\ref{eq:dilute}) returns 0.349 debye. Multiplying that result by the local-field factor again would count the interactions twice and give 0.687 debye.

A direct solution tests the local field without assuming Eq.~(\ref{eq:loc}). Fifteen planes of a simple cubic lattice, with the $N$ and $\alpha$ above, were placed in a field along their normal. The dipole fields were summed explicitly within 150 spacings, with an integral for the rest of each plane, and the coupled dipoles were solved for. At mid-slab this gave 0.3491 debye at a macroscopic field of 10 MV/cm and a local-field factor of 1.9667, both in agreement with the formulas. Because $\alpha$ was derived from $k$, this tests the local-field relation and not the value of $k$ for silica.

\subsection{Dependence on density}

At fixed $\alpha$ and $E$, take the logarithm of $p=\alpha E/(1-x)$ and use $dx/d\ln N=x$:
\begin{equation}
\frac{d\ln p}{d\ln N}=\frac{x}{1-x}=\frac{k-1}{3}=0.967.
\end{equation}
The slab, solved again at densities 0.5\,\% above and below, also gives 0.967. In this model denser packing strengthens the local field, and 1\,\% more density raises $p$ by about 1\,\%. Real silica does not keep $\alpha$ fixed: compression also lowers the polarizability. For the electronic part, with refractive index $n=1.46$ and photoelastic constants $p_{11}\approx0.12$ and $p_{12}\approx0.27$, uniform compression gives an exponent $n^4(p_{11}+2p_{12})/[3(n^2-1)]-1\approx-0.1$, where fixed polarizability would give $(n^2-1)/3\approx+0.38$. For compression along the field alone, as between electrodes, the same constants give $n^4p_{11}/(n^2-1)-1\approx-0.5$. The value 0.967 therefore describes the model and should not be used to predict how compressed silica behaves. The relation used for the electrode pressure follows from $k-1=Np/(\varepsilon_0E)$, whose logarithmic derivative is $1+(k-1)/3=(k+2)/3$. If instead $k$ is held fixed, Eq.~(\ref{eq:p}) gives $p\propto1/N$, and the same 1\,\% lowers $p$ by about 1\,\%. The second case applies when the density entered is wrong but $k$ was measured.

\section{Charge injection at 10 MV/cm}

The chosen field is about equal to the rough breakdown strength of a good thin oxide, so the film may not hold it for long. Electrons also tunnel into the film. Consider a 10 nm film at 10 V, with a barrier $\phi\approx3.1$ eV and a tunnelling mass $m\approx0.42\,m_0$, where $m_0$ is the free-electron mass. The barrier falls to zero after $\phi/(eE)=3.1$ nm, inside the film, and is triangular if the image force is neglected.

Take the energy of transverse motion to be unchanged in the oxide, so that only the remaining energy, that of motion along the normal, matters for tunnelling. If this lies $w$ below the Fermi level, the tunnelling probability is $e^{-S}$ with
\begin{equation}
S=\frac2\hbar\int_0^{(\phi+w)/eE}\!\!\sqrt{2m(\phi+w-eEz)}\,dz
=\frac{4\sqrt{2m}\,(\phi+w)^{3/2}}{3\hbar eE}.
\end{equation}
Treat the emitter as a free-electron metal at zero temperature. Motion along the normal supplies $dw/(2\pi\hbar)$ attempts per time for each transverse state. The filled transverse states, spin included, number $m_0w/(\pi\hbar^2)$ per area. Expand $S\approx b+cw$, with $b=S(w=0)$ and $c=2\sqrt{2m\phi}/(\hbar eE)$. Since $\int_0^\infty we^{-cw}dw=1/c^2$,
\begin{equation}
J=\frac{em_0}{2\pi^2\hbar^3}\,\frac{e^{-b}}{c^2}
=\frac{e^3E^2m_0}{16\pi^2\hbar\,m\phi}\,e^{-b}.
\end{equation}
Here $b=24.16$ and $J\approx0.004$ A/cm$^2$. This is an order of magnitude at best. At the same $\phi$ and $m$, the neglected image force lowers the barrier and raises $J$ about 4 times if the image potential is screened by the static $k$, and about 12 times if by the optical value 2.13. Conserving transverse momentum instead of transverse energy would multiply $J$ by $m/m_0=0.42$, and a temperature of 300 K adds about 17\,\%.

Within the triangular-barrier model at zero temperature, the first correction to the closed form comes from the next term of $S$, $\frac38b(w/\phi)^2$. With weight $we^{-cw}$ the mean of $w^2$ is $6/c^2$, and $c\phi=\frac32b$. The current is therefore reduced by the fraction $\frac38b\times6/(\frac32b)^2=1/b\approx0.041$. Numerical integration with the full $S$ gives 0.962 of the closed form, close to $1-0.041=0.959$.

Suppose $10^{12}$ electrons per cm$^2$ become trapped at mid-film, with the voltage held fixed. The field jumps by $\sigma/(\varepsilon_0k)$ across a sheet of charge $\sigma$ per area. The mean field is unchanged, so the two halves shift by
\begin{equation}
\pm\frac{\sigma}{2\varepsilon_0k}=\pm0.232\ \mathrm{MV/cm},
\end{equation}
or 2.3\,\% of $E$. The local value of $p$ shifts by the same fraction, upward on the anode side, while its average over the film is unchanged in linear response. At the current given by the closed form, injecting this charge takes 42 $\mu$s; with the image force included it would take roughly 4 to 10 $\mu$s. Trapping the charge takes longer if some electrons pass through. The trapped charge also lowers the field at the cathode, in the end by 2.3\,\%, which in the triangular-barrier model cuts the current to about half its initial value and lengthens the filling further.

\section{Silica in interconnects}

The values $k=3.9$ and 2.20 g/cm$^3$ are typical of dense, dry silica. The field is not typical of interlayer service, which is usually at or below about 1 MV/cm; there the dipole is at most about 0.035 debye. In deposited films the value of $k$ may differ, since moisture and hydroxyl groups can raise it. At fixed density and field, a change of 0.1 in $k$ moves $p$ by $0.1/2.9=3.4\,\%$, and $k=4.2$ would raise it by about 10\,\%. A temperature rise of 100 K, with a rough upper coefficient of $10^{-4}$ per kelvin for $k$, adds up to 1.3\,\%. The shifts from $k$ exceed the nonlinear terms estimated above, so the result is best quoted as 0.35 debye, with an uncertainty of about 0.01 debye if $k$ is known to 0.1. In carbon-doped low-$k$ films the formula unit is no longer SiO$_2$, and $N$ must be counted anew. Most of the values above also appear in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Relative permittivity k: 3.9
Density: 2.20 g/cm^3
Molar mass of SiO2: 60.083 g/mol
Macroscopic field: 10 MV/cm
Formula units per volume: 2.205e+22 cm^-3
Volume per formula unit: 0.04535 nm^3
Polarization: 2.568 uC/cm^2
Dipole per formula unit: 1.164e-30 C m
Dipole per formula unit: 0.3491 debye
Equivalent shift of one charge e: 0.00727 nm
Dipole at 1 MV/cm: 0.0349 debye
Local-field factor (k+2)/3: 1.9667
Local field: 19.67 MV/cm
Polarizability volume: 0.00532 nm^3
Slab calculation: dipole: 0.3491 debye
Slab calculation: local-field factor: 1.9667
Mistake, alpha times E: 0.1775 debye
Mistake, local factor used twice: 0.6866 debye
Density exponent (k-1)/3: 0.9667
Slab calculation: density exponent: 0.9667
Refractive index (rough): 1.46
Electronic part of dipole: 0.136 debye
Nuclear part of dipole: 0.213 debye
Film thickness: 10 nm
Film voltage: 10 V
Breakdown field (rough): 10 MV/cm
Field over breakdown field: 1.00
Tunnel barrier (rough): 3.1 eV
Tunnel mass over electron mass (rough): 0.42
Tunnel distance: 3.1 nm
Tunnel exponent: 24.16
Fowler-Nordheim current: 0.0038 A/cm^2
Numerical current over formula: 0.962
Trapped charges (assumed): 1e+12 cm^-2
Field shift by trapped sheet: 0.232 MV/cm
Relative field shift: 2.32 %
Shortest time to inject that charge: 42 us
Electrode pressure: 17.3 MPa
Uniaxial modulus (rough): 80 GPa
Densification by pressure: 0.022 %
Dipole change by densification: 0.021 %
Third-order susceptibility (rough): 2e-22 m^2/V^2
Electronic nonlinear change: 0.0069 %
Ion charge (formal): 4 e
Morse range parameter (rough): 20 nm^-1
Ion displacement: 0.0011 nm
Bond stiffening: 0.057 %
Temperature coefficient of k (rough upper): 0.0001 1/K
Temperature rise: 100 K
Dipole change by temperature: 1.3 %
Uncertainty of k (assumed): 0.1
Dipole change by that uncertainty: 3.4 %
\end{verbatim}
